**Emission from the deepest sites of a rough quantum well**

The program tests the statement that excitons reaching the deepest of $N$ Gaussian sites emit a line narrower than the absorption. Here $s$ is the standard deviation of the site energies, $g$ their density, $S$ the probability that a site lies above a given energy, and $p_N=N g S^{N-1}$ the zero-temperature emission line. It asserts that the well-thickness slope agrees with a basis diagonalization, that $p_N$ and the finite-temperature line agree with random sampling, and that the map from a site energy to the deepest energy is a contraction on the grid tested. Lattice simulations assert that a hop to the lowest nearby site narrows the line, whereas a random hop leaves its width unchanged. For 100 sites and $s=2.49$ meV, the output shows an emission standard deviation of 1.07 meV at zero temperature and 1.18 meV at 4 K. Reading the roughness from the 4 K emission gives 0.047 nm instead of the true 0.10 nm. The program also asserts a counterexample: rare thick patches make the whole emission spectrum broader than the absorption.

## Numerical check

```python
"""
Result under test: excitons that reach the deepest of N sites emit a line
narrower than the absorption of the same rough quantum well.
Site energies are Gaussian with standard deviation s = |dE/dL| * s_L.
Density of the deepest of N: p_N = N g S**(N-1), with g the site density
and S the probability that a site lies above a given energy.
At temperature T a site has Boltzmann weight exp(-E/kT)/Z in its domain.
L: well thickness, s_L: rms thickness variation after exciton averaging.
Energies called x are in units of s, measured from the absorption centre.
The material parameters are rough round values for a GaAs/AlGaAs well.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import ndtr, ndtri, log_ndtr

rng = np.random.default_rng(12345)
KIN = const.hbar**2 / (2 * const.m_e * const.e) * 1e18   # eV nm^2
KB = const.k / const.e * 1e3                             # meV/K

# Rough parameters
L, s_L, monolayer = 5.0, 0.10, 0.283       # nm
m_el, m_ho = 0.067, 0.35                   # electron masses
mb_el, mb_ho = 0.09, 0.38                  # barrier masses, used for sizing
V_el, V_ho, gap = 0.23, 0.15, 1.52         # eV
N, pitch, life = 100, 20.0, 0.5e-9         # sites, nm, s
T_cold = 4.0                              # K


# ---------- thickness to energy ----------
def level(width, V, mw, mb, band_gap=None):
    """Lowest level of a finite well, eV."""
    def mismatch(E):
        m = mw if band_gap is None else mw * (1 + E / band_gap)
        k = np.sqrt(m * E / KIN)
        kappa = np.sqrt(mb * max(V - E, 0.0) / KIN)
        return (k / m * np.sin(k * width / 2)
                - kappa / mb * np.cos(k * width / 2))
    top = min(V, KIN / mw * (np.pi / width)**2)
    return brentq(mismatch, 1e-9, top, xtol=1e-14)


def slope_formula(V, m):
    E = level(L, V, m, m)
    kappa = np.sqrt(m * (V - E) / KIN)
    return -2 * E / (L + 2 / kappa)


def level_basis(width, V, m, box=40.0, size=160):
    """Same level by diagonalization in even box functions."""
    q = (2 * np.arange(size) + 1) * np.pi / box
    a = width / 2
    diff, add = q[:, None] - q[None, :], q[:, None] + q[None, :]
    inside = 2 / box * a * (np.sinc(diff * a / np.pi)
                            + np.sinc(add * a / np.pi))
    ham = np.diag(KIN / m * q**2 + V) - V * inside
    return np.linalg.eigvalsh(ham)[0]


slopes = []
for V, m in ((V_el, m_el), (V_ho, m_ho)):
    formula = slope_formula(V, m)
    direct = (level_basis(L + 0.05, V, m)
              - level_basis(L - 0.05, V, m)) / 0.1
    assert abs(formula / direct - 1) < 0.01
    assert abs(level(L, V, m, m) / level_basis(L, V, m) - 1) < 0.005
    slopes.append(1e3 * formula)
slope = sum(slopes)                        # meV/nm
s = abs(slope) * s_L                       # meV


def confinement(width, barrier=False, nonpar=False):
    e = level(width, V_el, m_el, mb_el if barrier else m_el,
              gap if nonpar else None)
    h = level(width, V_ho, m_ho, mb_ho if barrier else m_ho)
    return 1e3 * (e + h)                   # meV


def slope_numeric(**options):
    return (confinement(L + 0.02, **options)
            - confinement(L - 0.02, **options)) / 0.04


slope_barrier = slope_numeric(barrier=True)
slope_nonpar = slope_numeric(nonpar=True)
curvature = (confinement(L + s_L) + confinement(L - s_L)
             - 2 * confinement(L)) / 2

# ---------- line of the deepest site ----------
x = np.linspace(-12, 10, 22001)
dx = x[1] - x[0]


def gauss(y):
    return np.exp(-y**2 / 2) / np.sqrt(2 * np.pi)


def log_survival(y):
    return np.where(y < 0, np.log1p(-ndtr(np.minimum(y, 0))),
                    log_ndtr(-np.maximum(y, 0)))


def deepest(n):
    return n * gauss(x) * np.exp((n - 1) * log_survival(x))


def moments(grid, density):
    w = density / density.sum()
    mean = (w * grid).sum()
    return mean, np.sqrt((w * (grid - mean)**2).sum())


def fwhm(density):
    above = x[density >= density.max() / 2]
    return above[-1] - above[0]


mean_N, std_N = moments(x, deepest(N))
sites = rng.standard_normal((20000, N))
lowest = sites.min(axis=1)
assert abs(deepest(N).sum() * dx - 1) < 1e-6
assert abs(lowest.mean() - mean_N) < 0.015
assert abs(lowest.std() / std_N - 1) < 0.025

# The map from a site energy to the deepest energy must be a contraction.
grid = np.linspace(-5, 5, 2001)
steepest = {}
for n in (2, 10, 100, 10000):
    image = ndtri(-np.expm1(log_survival(grid) / n))
    steepest[n] = np.max(np.diff(image) / np.diff(grid))
    assert steepest[n] < 1
sizes = (1, 2, 10, 100, 10000)
widths = [moments(x, deepest(n))[1] for n in sizes]
heights = [fwhm(deepest(n)) for n in sizes]
assert np.all(np.diff(widths) < 0) and np.all(np.diff(heights) < 0)


def extreme_width(n):
    u = ndtri(1 / n)
    return np.pi / np.sqrt(6) * ndtr(u) / gauss(u)


errors = [abs(extreme_width(n) / moments(x, deepest(n))[1] - 1)
          for n in (1e2, 1e6, 1e12)]
assert errors[0] > errors[1] > errors[2] and errors[2] < 0.03

# ---------- finite temperature ----------
xt = np.linspace(-9, 9, 801)


def thermal_line(n, b):
    """Exact averaged line of n sites; b = s/kT."""
    u = np.linspace(-(np.log(n) + 20) / b - 8, 8 + 4 / b, 3000)
    arg = np.exp(np.minimum(b * (u[:, None] - xt[None, :]), 50))
    decay = np.exp(-arg)
    phi = (decay * gauss(xt)).sum(axis=1) * (xt[1] - xt[0])
    inner = (b * arg * decay * phi[:, None]**(n - 1)).sum(axis=0)
    return n * gauss(xt) * inner * (u[1] - u[0])


thermal = {}
for T in (4, 10, 20, 40, 80):
    line = thermal_line(N, s / (KB * T))
    assert abs(line.sum() * (xt[1] - xt[0]) - 1) < 2e-3
    thermal[T] = moments(xt, line)
for T in (4, 20):
    weight = np.exp(-(sites - lowest[:, None]) * s / (KB * T))
    weight /= weight.sum(axis=1)[:, None]
    mc_mean = (weight * sites).sum(axis=1).mean()
    mc_var = (weight * sites**2).sum(axis=1).mean() - mc_mean**2
    assert abs(mc_mean - thermal[T][0]) < 0.02
    assert abs(np.sqrt(mc_var) / thermal[T][1] - 1) < 0.025
cold = moments(xt, thermal_line(N, 40.0))
assert abs(cold[1] / std_N - 1) < 0.01 and abs(cold[0] - mean_N) < 0.01
assert abs(thermal[80][1] - 1) < 0.03
assert abs(thermal[80][0] / (-s / (KB * 80)) - 1) < 0.03
assert thermal[4][1] < 0.6
T_freeze = s / np.sqrt(2 * np.log(N)) / KB

# ---------- hopping on a lattice: is descent the cause? ----------
side = 500
field = rng.standard_normal((side, side))
index = np.arange(side**2).reshape(side, side)
best, target = field.copy(), index.copy()
for i in range(-2, 3):
    for j in range(-2, 3):
        e = np.roll(field, (i, j), axis=(0, 1))
        k = np.roll(index, (i, j), axis=(0, 1))
        lower = e < best
        best[lower], target[lower] = e[lower], k[lower]
flat, target = field.ravel(), target.ravel()
one_hop = flat[target]
place = target.copy()
while np.any(target[place] != place):
    place = target[place]
final = flat[place]
row, col = np.indices((side, side))
random_hop = field[(row + rng.integers(-2, 3, (side, side))) % side,
                   (col + rng.integers(-2, 3, (side, side))) % side]
mean_25, std_25 = moments(x, deepest(25))
assert abs(one_hop.mean() - mean_25) < 0.03
assert abs(one_hop.std() / std_25 - 1) < 0.04
assert abs(random_hop.std() - 1) < 0.02
assert final.std() < 0.8 and final.mean() < one_hop.mean()

# ---------- slow variation and rare thick patches ----------
slow_L = 0.03                              # nm, part of s_L
f_slow = slow_L / s_L
f_local = np.sqrt(1 - f_slow**2)
mixed = np.sqrt(f_slow**2 + (f_local * std_N)**2)
domain_shift = f_slow * rng.standard_normal(len(sites))
mixed_mc = (domain_shift[:, None] + f_local * sites).min(axis=1).std()
assert abs(mixed_mc / mixed - 1) < 0.025

patch = 0.01
step = confinement(L) - confinement(L + monolayer)       # meV
deep = 1 - (1 - patch)**N
patch_abs = step * np.sqrt(patch * (1 - patch))
patch_em = step * np.sqrt(deep * (1 - deep))
thick = rng.random((20000, N)) < patch
assert abs(step * thick.any(axis=1).std() / patch_em - 1) < 0.02
assert abs(step * thick.std() / patch_abs - 1) < 0.02
assert patch_em > patch_abs

# ---------- neglected effects ----------
# m_ho is the hole mass across the well. The in-plane mass, near 0.11,
# would give a coupling of about 0.5 meV and a smaller emission shift.
# With one mesh point per site the coupled values are only rough:
# a finer mesh reduces the shift further.
coupling = 1e3 * KIN / ((m_el + m_ho) * pitch**2)         # meV
edge = int(np.sqrt(N))
ring = np.roll(np.eye(edge), 1, axis=0)
ring = ring + ring.T
links = np.kron(ring, np.eye(edge)) + np.kron(np.eye(edge), ring)
kinetic = coupling / s * (4 * np.eye(N) - links)
levels, bright, ground = [], [], []
for disorder in sites[:1200]:
    e, v = np.linalg.eigh(kinetic + np.diag(disorder))
    levels.append(e)
    bright.append(v.sum(axis=0)**2 / N)
    ground.append(e[0])
levels, bright = np.ravel(levels), np.ravel(bright)
ground = np.array(ground)


def middle_half(values, weights):
    order = np.argsort(values)
    total = np.cumsum(weights[order]) / weights.sum()
    low, high = np.interp([0.25, 0.75], total, values[order])
    return high - low


centre = np.average(levels, weights=bright)
coupled_abs = np.sqrt(np.average((levels - centre)**2, weights=bright))
iqr_abs = middle_half(levels, bright)
iqr_em = middle_half(ground, np.ones(len(ground)))
assert abs(coupled_abs - 1) < 0.03
assert ground.std() < coupled_abs and iqr_em < iqr_abs

filled = np.partition(sites, 9, axis=1)[:, :10]
assert filled.mean() > lowest.mean()
area = N * pitch**2 * 1e-14                              # cm^2
diffusivity = area / (4 * np.pi * life)                  # cm^2/s
photon = gap + confinement(L) / 1e3                      # eV
power = photon * const.e / (area * life)                 # W/cm^2
phonon = 0.005 * T_cold                                  # meV, rough
lifetime_width = const.hbar / life / const.e * 1e6       # micro-eV
binding = 10.0                                           # meV, rough

# ---------- printed numbers ----------
print(f"well L = {L} nm, roughness s_L = {s_L} nm, T = {T_cold} K")
print(f"masses: electron {m_el}, hole {m_ho} (electron masses)")
print(f"barriers: electron {V_el} eV, hole {V_ho} eV; gap {gap} eV")
print(f"sites N = {N}, pitch = {pitch} nm, lifetime = {life*1e9} ns")
print(f"electron level = {1e3*level(L, V_el, m_el, m_el):.2f} meV")
print(f"hole level = {1e3*level(L, V_ho, m_ho, m_ho):.2f} meV")
print(f"slopes: electron {slopes[0]:.2f}, hole {slopes[1]:.2f} meV/nm")
print(f"total slope dE/dL = {slope:.2f} meV/nm")
print(f"absorption: std {s:.3f} meV, FWHM {s*heights[0]:.3f} meV")
print(f"deepest of N, T=0: mean {mean_N:.4f} s, std {std_N:.4f} s")
print(f"emission, T=0: std {s*std_N:.3f} meV, "
      f"FWHM {s*fwhm(deepest(N)):.3f} meV")
print(f"emission shift, T=0 = {s*mean_N:.3f} meV")
print(f"false roughness from T=0 emission = {s_L*std_N:.4f} nm")
for n, w, h in zip(sizes, widths, heights):
    print(f"N = {n}: std {w:.4f} s, FWHM {h:.3f} s")
print("largest slope of contraction map on |x|<5: "
      + ", ".join(f"N={n}: {v:.3f}" for n, v in steepest.items()))
print(f"large-N width formula at N={N}: {extreme_width(N):.4f} s")
print("its relative error at N=1e2, 1e6, 1e12: "
      + ", ".join(f"{100*v:.1f}%" for v in errors))
print(f"freezing temperature = {T_freeze:.2f} K")
for T, (mean, std) in thermal.items():
    print(f"T = {T} K: shift {s*mean:.3f} meV, std {s*std:.3f} meV, "
          f"std/s {std:.3f}")
print(f"false roughness from 4 K emission = {s_L*thermal[4][1]:.4f} nm")
print(f"warm-limit shift -s^2/kT at 80 K = {-s*s/(KB*80):.3f} meV")
print(f"lattice, no hop: std {field.std():.3f} s")
print(f"lattice, random hop: std {random_hop.std():.3f} s")
print(f"lattice, one hop down: mean {one_hop.mean():.3f} s, "
      f"std {one_hop.std():.3f} s")
print(f"deepest of 25, formula: mean {mean_25:.3f} s, std {std_25:.3f} s")
print(f"lattice, full descent: mean {final.mean():.3f} s, "
      f"std {final.std():.3f} s")
print(f"slow part {slow_L} nm of s_L: emission std {s*mixed:.3f} meV")
print(f"patches: fraction {patch}, monolayer {monolayer} nm, "
      f"step {step:.2f} meV")
print(f"patches: deep-emission fraction {deep:.3f}")
print(f"patches: absorption std {patch_abs:.3f} meV, "
      f"emission std {patch_em:.3f} meV")
print(f"slope with barrier masses {mb_el}, {mb_ho}: "
      f"{slope_barrier:.2f} meV/nm")
print(f"slope with electron nonparabolicity: {slope_nonpar:.2f} meV/nm")
print(f"binding {binding} meV varying as 1/L: {binding/L:.1f} meV/nm")
print(f"curvature term of E(L) at one s_L = {curvature:.4f} meV")
print(f"site coupling (hole mass across the well) = {coupling:.3f} meV = {coupling/s:.3f} s")
print(f"coupled: absorption std {s*coupled_abs:.3f} meV, "
      f"emission std {s*ground.std():.3f} meV")
print(f"coupled: middle-half width, absorption {s*iqr_abs:.3f} meV, "
      f"emission {s*iqr_em:.3f} meV")
print(f"coupled (same hole mass): emission shift {s*(ground.mean()-centre):.3f} meV")
print(f"phonon width at 4 K (rough 5 micro-eV/K) = {phonon:.3f} meV")
print(f"lifetime width = {lifetime_width:.2f} micro-eV")
print(f"10 excitons per domain: shift {s*filled.mean():.3f} meV, "
      f"std {s*filled.std():.3f} meV")
print(f"diffusivity needed to span domain = {diffusivity:.4f} cm2/s")
print(f"one exciton per domain = {1/area:.2e} cm^-2")
print(f"absorbed power at that density = {power:.2f} W/cm2")
print("all tests passed")
```

Printed output:

```
well L = 5.0 nm, roughness s_L = 0.1 nm, T = 4.0 K
masses: electron 0.067, hole 0.35 (electron masses)
barriers: electron 0.23 eV, hole 0.15 eV; gap 1.52 eV
sites N = 100, pitch = 20.0 nm, lifetime = 0.5 ns
electron level = 80.22 meV
hole level = 23.57 meV
slopes: electron -18.03, hole -6.88 meV/nm
total slope dE/dL = -24.91 meV/nm
absorption: std 2.491 meV, FWHM 5.864 meV
deepest of N, T=0: mean -2.5076 s, std 0.4294 s
emission, T=0: std 1.070 meV, FWHM 2.309 meV
emission shift, T=0 = -6.246 meV
false roughness from T=0 emission = 0.0429 nm
N = 1: std 1.0000 s, FWHM 2.354 s
N = 2: std 0.8256 s, FWHM 1.921 s
N = 10: std 0.5868 s, FWHM 1.322 s
N = 100: std 0.4294 s, FWHM 0.927 s
N = 10000: std 0.3042 s, FWHM 0.625 s
largest slope of contraction map on |x|<5: N=2: 0.976, N=10: 0.926, N=100: 0.866, N=10000: 0.774
large-N width formula at N=100: 0.4812 s
its relative error at N=1e2, 1e6, 1e12: 12.1%, 4.5%, 2.3%
freezing temperature = 9.52 K
T = 4 K: shift -6.116 meV, std 1.182 meV, std/s 0.475
T = 10 K: shift -5.258 meV, std 1.805 meV, std/s 0.725
T = 20 K: shift -3.398 meV, std 2.383 meV, std/s 0.957
T = 40 K: shift -1.770 meV, std 2.480 meV, std/s 0.996
T = 80 K: shift -0.890 meV, std 2.489 meV, std/s 0.999
false roughness from 4 K emission = 0.0475 nm
warm-limit shift -s^2/kT at 80 K = -0.900 meV
lattice, no hop: std 1.003 s
lattice, random hop: std 1.002 s
lattice, one hop down: mean -1.975 s, std 0.516 s
deepest of 25, formula: mean -1.965 s, std 0.508 s
lattice, full descent: mean -2.157 s, std 0.495 s
slow part 0.03 nm of s_L: emission std 1.265 meV
patches: fraction 0.01, monolayer 0.283 nm, step 6.72 meV
patches: deep-emission fraction 0.634
patches: absorption std 0.669 meV, emission std 3.237 meV
slope with barrier masses 0.09, 0.38: -23.08 meV/nm
slope with electron nonparabolicity: -24.69 meV/nm
binding 10.0 meV varying as 1/L: 2.0 meV/nm
curvature term of E(L) at one s_L = 0.0428 meV
site coupling (hole mass across the well) = 0.228 meV = 0.092 s
coupled: absorption std 2.490 meV, emission std 1.002 meV
coupled: middle-half width, absorption 3.274 meV, emission 1.260 meV
coupled (same hole mass): emission shift -5.378 meV
phonon width at 4 K (rough 5 micro-eV/K) = 0.020 meV
lifetime width = 1.32 micro-eV
10 excitons per domain: shift -4.304 meV, std 1.093 meV
diffusivity needed to span domain = 0.0637 cm2/s
one exciton per domain = 2.50e+09 cm^-2
absorbed power at that density = 1.30 W/cm2
all tests passed
```
